# Starting-point sensitivity of a G0W0 energy: eigenvalues in G and W, and orbitals: a numerical check

```python
"""
Result under test: first-order change of a G0W0 quasiparticle energy E_n when
the mean-field Hamiltonian h changes by V = dh/dlambda,
    dE_n/dlambda = Z * (A_G + A_W + A_orb),   Z = 1/(1 - dSigma_c/domega).
A_G  : eigenvalues in G change, W and orbitals frozen
A_W  : eigenvalues in W change, G and orbitals frozen
A_orb: orbitals rotate, all eigenvalues frozen; it is the sum of a Fock part,
       a part from the outer orbitals (n and those of G), and a part from W.
Symbols: eps eigenvalues, o number of occupied orbitals, D = eps_a - eps_i,
Om RPA energies, t = X+Y and y = X-Y RPA vectors, eri = (pq|rs),
U orbital rotation matrix. Closed shell, real orbitals, Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft

EV = physical_constants["Hartree energy in eV"][0]


def to_orbitals(eri, C):
    for _ in range(4):
        eri = np.tensordot(eri, C, axes=(0, 0))
    return eri


def fock_matrix(core, eri, o):
    return (core + 2 * np.einsum("pqii->pq", eri[:, :, :o, :o])
            - np.einsum("piiq->pq", eri[:, :o, :o, :]))


def screening(eps, eri, o):
    D = (eps[None, o:] - eps[:o, None]).ravel()
    K = eri[:o, o:, :o, o:].reshape(D.size, D.size)
    root = np.sqrt(D)
    Om2, vec = np.linalg.eigh(np.diag(D**2) + 4 * root[:, None] * K * root)
    Om = np.sqrt(Om2)
    t = root[:, None] * vec / np.sqrt(Om)
    return Om, t, t * Om / D[:, None]


def occupation_sign(N, o):
    return np.where(np.arange(N) < o, 1.0, -1.0)


def sigma_poles(n, omega, eps_G, eri, o, Om, t):
    N = len(eps_G)
    w = eri[n, :, :o, o:].reshape(N, -1) @ t
    den = omega - eps_G[:, None] + occupation_sign(N, o)[:, None] * Om
    return 2 * np.sum(w**2 / den), -2 * np.sum(w**2 / den**2)


def quasiparticle(n, core, eri_basis, C, eps_G, eps_W, o):
    eri = to_orbitals(eri_basis, C)
    F = fock_matrix(C.T @ core @ C, eri, o)
    Om, t, _ = screening(eps_W, eri, o)
    E = eps_G[n]
    for _ in range(100):
        s, slope = sigma_poles(n, E, eps_G, eri, o, Om, t)
        step = (F[n, n] + s - E) / (1 - slope)
        E += step
        if abs(step) < 1e-12:
            return E
    raise RuntimeError("quasiparticle equation not converged")


def rotate(eri, U, axis):
    return np.moveaxis(np.tensordot(eri, U, axes=(axis, 0)), -1, axis)


def analytic_parts(n, omega, core, eri, eps, V, o):
    """Derivatives at fixed omega: [G, W, Fock, outer orbitals, orbitals in W]."""
    N = len(eps)
    sign = occupation_sign(N, o)
    Om, t, y = screening(eps, eri, o)
    w = eri[n, :, :o, o:].reshape(N, -1) @ t
    q = omega - eps
    a = w / (q[:, None] + sign[:, None] * Om)
    weights = 2 * np.sum(a**2, axis=1)
    R = a.T @ (sign[:, None] * a)
    Q = (a.T @ (q[:, None] * a)) / (Om[:, None] + Om)
    dS_dK = -8 * t @ (Q + R) @ t.T
    dS_dD = np.diag(dS_dK) / 4 + 2 * np.sum((y @ Q) * y, axis=1)
    v = np.diag(V)
    dD = (v[None, o:] - v[:o, None]).ravel()
    gap = eps[None, :] - eps[:, None]
    U = np.divide(V, gap, out=np.zeros_like(V), where=np.abs(gap) > 1e-5)
    left = rotate(eri, U, 0) + rotate(eri, U, 1)
    right = rotate(eri, U, 2) + rotate(eri, U, 3)
    dK = (left + right)[:o, o:, :o, o:].reshape(dS_dK.shape)
    F = fock_matrix(core, eri, o)
    fock = 2 * U[:, n] @ F[:, n] + np.sum(
        U[o:, :o].T * (4 * eri[n, n, :o, o:] - 2 * eri[n, :o, n, o:]))
    outer = 4 * np.sum(a * (left[n, :, :o, o:].reshape(N, -1) @ t))
    inner = (4 * np.sum(a * (right[n, :, :o, o:].reshape(N, -1) @ t))
             + np.sum(dS_dK * dK))
    parts = np.array([weights @ v, dS_dD @ dD, fock, outer, inner])
    return parts, weights, dS_dD, Om


# ---- Test 1: random model, self-energy by imaginary-frequency quadrature ----
rng = np.random.default_rng(7)
levels = np.array([-1.2, -0.8, -0.5, 0.3, 0.7, 1.1, 1.6])
N_mod, o_mod, n_aux = 7, 3, 10
B = 0.2 * rng.normal(size=(n_aux, N_mod, N_mod))
B = (B + B.transpose(0, 2, 1)) / 2
eri_mod = np.einsum("Ppq,Prs->pqrs", B, B)
core_mod = rng.normal(size=(N_mod, N_mod))
core_mod = (core_mod + core_mod.T) / 2
V_mod = 0.1 * rng.normal(size=(N_mod, N_mod))
V_mod = (V_mod + V_mod.T) / 2
nodes, node_weights = np.polynomial.legendre.leggauss(160)


def sigma_quadrature(n, omega, C_out, C_W, eps_G, eps_W):
    """-(1/pi) int_0^inf of (W-v)(i xi) times the even part of G."""
    B_out = np.einsum("Ppq,p,qm->Pm", B, C_out[:, n], C_out)
    B_ia = np.einsum("Ppq,pi,qa->Pia", B, C_W[:, :o_mod], C_W[:, o_mod:])
    B_ia = B_ia.reshape(n_aux, -1)
    D = (eps_W[None, o_mod:] - eps_W[:o_mod, None]).ravel()
    q = omega - eps_G
    total = 0.0
    for x, wt in zip(nodes, node_weights):
        xi = (1 + x) / (1 - x)
        P = -4 * (B_ia * (D / (D**2 + xi**2))) @ B_ia.T
        Wc = np.linalg.inv(np.eye(n_aux) - P) - np.eye(n_aux)
        W_nm = np.sum(B_out * (Wc @ B_out), axis=0)
        total += wt * 2 / (1 - x)**2 * np.sum(W_nm * q / (q**2 + xi**2))
    return -total / np.pi


omega_mod, lam = -0.15, 1e-4
one = np.eye(N_mod)
e_p, C_p = np.linalg.eigh(np.diag(levels) + lam * V_mod)
e_m, C_m = np.linalg.eigh(np.diag(levels) - lam * V_mod)
worst_sigma = worst_part = 0.0
for n in (o_mod - 1, o_mod):
    Om_mod, t_mod, _ = screening(levels, eri_mod, o_mod)
    pole = sigma_poles(n, omega_mod, levels, eri_mod, o_mod, Om_mod, t_mod)[0]
    quad = sigma_quadrature(n, omega_mod, one, one, levels, levels)
    worst_sigma = max(worst_sigma, abs(pole - quad))

    def fock_nn(C):
        return fock_matrix(C.T @ core_mod @ C, to_orbitals(eri_mod, C), o_mod)[n, n]

    def sig(C_out, C_W, eG, eW):
        return sigma_quadrature(n, omega_mod, C_out, C_W, eG, eW)

    numeric = np.array([
        sig(one, one, e_p, levels) - sig(one, one, e_m, levels),
        sig(one, one, levels, e_p) - sig(one, one, levels, e_m),
        fock_nn(C_p) - fock_nn(C_m),
        sig(C_p, one, levels, levels) - sig(C_m, one, levels, levels),
        sig(one, C_p, levels, levels) - sig(one, C_m, levels, levels),
    ]) / (2 * lam)
    formula = analytic_parts(n, omega_mod, core_mod, eri_mod, levels,
                             V_mod, o_mod)[0]
    assert np.all(np.abs(numeric - formula) < 1e-5 * np.abs(formula) + 1e-8)
    worst_part = max(worst_part, np.max(np.abs(numeric - formula)))
assert worst_sigma < 1e-9

# ---- Bromide ion: self-consistent hybrid starting points ----
mol = gto.M(atom="Br 0 0 0", charge=-1, basis="aug-cc-pvdz", verbose=0)
eri_ao = mol.intor("int2e")
o = mol.nelectron // 2
homo = o - 1


def mean_field(alpha, dm0=None):
    mf = dft.RKS(mol)
    mf.xc = f"{alpha:.6f}*HF + {1 - alpha:.6f}*PBE, PBE"
    mf.grids.level = 3
    mf.grids.build()
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-9, 1e-7, 80
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


alpha0, h = 0.25, 0.01
mf = mean_field(alpha0)
C, eps, dm = mf.mo_coeff, mf.mo_energy, mf.make_rdm1()
core_ao = mf.get_hcore()

# Full derivative of the self-consistent Hamiltonian with respect to alpha
v_x = mf._numint.nr_rks(mol, mf.grids, "PBE,", dm)[2]
explicit = -0.5 * mf.get_k(mol, dm) - v_x
response = mf.gen_response(singlet=None, hermi=1)
Co, Cv = C[:, :o], C[:, o:]
D_ai = eps[o:, None] - eps[None, :o]


def induced_potential(x):
    d = 2 * Cv @ x.reshape(D_ai.shape) @ Co.T
    return response(d + d.T)


def coupled_operator(x):
    return x + ((Cv.T @ induced_potential(x) @ Co) / D_ai).ravel()


rhs = -((Cv.T @ explicit @ Co) / D_ai).ravel()
basis, images = [rhs / np.linalg.norm(rhs)], []
for _ in range(25):
    images.append(coupled_operator(basis[-1]))
    new = images[-1].copy()
    for _ in range(2):
        for b in basis:
            new -= b * (b @ new)
    size = np.linalg.norm(new)
    if size < 1e-9:
        break
    basis.append(new / size)
images = np.array(images).T
coef = np.linalg.lstsq(images, rhs, rcond=None)[0]
assert np.linalg.norm(images @ coef - rhs) < 1e-6 * np.linalg.norm(rhs)
U_ai = np.array(basis[:len(coef)]).T @ coef
V = C.T @ (explicit + induced_potential(U_ai)) @ C
V = (V + V.T) / 2
same_level = (np.abs(eps[:, None] - eps) < 1e-5) & ~np.eye(len(eps), dtype=bool)
assert np.max(np.abs(V[same_level])) < 1e-5

E0 = quasiparticle(homo, core_ao, eri_ao, C, eps, eps, o)
eri = to_orbitals(eri_ao, C)
core = C.T @ core_ao @ C
parts, weights, dS_dD, Om = analytic_parts(homo, E0, core, eri, eps, V, o)
Z = 1 / (1 + weights.sum())
assert 0.5 < Z < 1.0
contrib = Z * parts * EV
G_part, W_part, orb_part = contrib[0], contrib[1], contrib[2:].sum()
total = contrib.sum()

# ---- Test 2: finite differences of repeated self-consistent calculations ----
up, down = mean_field(alpha0 + h, dm), mean_field(alpha0 - h, dm)


def qp(orbitals, eps_G, eps_W):
    return quasiparticle(homo, core_ao, eri_ao, orbitals, eps_G, eps_W, o)


def slope_ev(plus, minus, step):
    return (plus - minus) / (2 * step) * EV


eu, ed, Cu, Cd = up.mo_energy, down.mo_energy, up.mo_coeff, down.mo_coeff
fd_G = slope_ev(qp(C, eu, eps), qp(C, ed, eps), h)
fd_W = slope_ev(qp(C, eps, eu), qp(C, eps, ed), h)
fd_orb = slope_ev(qp(Cu, eps, eps), qp(Cd, eps, eps), h)
fd_total = slope_ev(qp(Cu, eu, eu), qp(Cd, ed, ed), h)
fd_homo = slope_ev(eu[homo], ed[homo], h)
for exact, numeric in ((G_part, fd_G), (W_part, fd_W), (orb_part, fd_orb),
                       (total, fd_total), (V[homo, homo] * EV, fd_homo)):
    assert abs(exact - numeric) < 2e-3, (exact, numeric)

# ---- Test 3: rigid shift of all levels; uniform widening of gaps in W ----
c = 1e-4
fd_shift = (qp(C, eps + c, eps + c) - qp(C, eps - c, eps - c)) / (2 * c)
assert abs(fd_shift - (1 - Z)) < 1e-6
empty = (np.arange(len(eps)) >= o).astype(float)
fd_widen = (qp(C, eps, eps + c * empty) - qp(C, eps, eps - c * empty)) / (2 * c)
widen = Z * dS_dD.sum()
assert abs(fd_widen - widen) < 1e-6

# ---- Output ----
v = np.diag(V)
print("MODEL WITH RANDOM INTEGRALS (Hartree units)")
print(f"pole form vs quadrature, largest difference: {worst_sigma:.1e}")
print(f"five derivative parts, largest difference: {worst_part:.1e}")
print("BROMIDE ION, aug-cc-pVDZ, PBE hybrid family")
print(f"basis functions: {len(eps)}, occupied orbitals: {o}, "
      f"transitions: {len(Om)}")
print(f"exact-exchange fraction alpha: {alpha0:.2f}")
print(f"starting HOMO eigenvalue: {eps[homo]*EV:.3f} eV")
print(f"starting LUMO eigenvalue: {eps[o]*EV:.3f} eV")
print(f"lowest RPA energy: {Om[0]*EV:.3f} eV")
print(f"Fock expectation value F_nn: "
      f"{fock_matrix(core, eri, o)[homo, homo]*EV:.3f} eV")
print(f"G0W0 HOMO energy: {E0*EV:.3f} eV")
print(f"Z: {Z:.4f}")
print(f"sum of G weights p_m, occupied: {weights[:o].sum():.4f}")
print(f"sum of G weights p_m, empty: {weights[o:].sum():.4f}")
print("DERIVATIVES (eV per unit alpha, factor Z included in parts)")
print(f"HOMO eigenvalue: {v[homo]*EV:.3f}")
print(f"LUMO eigenvalue: {v[o]*EV:.3f}")
print(f"eigenvalues in G: {G_part:.4f} (finite difference {fd_G:.4f})")
print(f"  from occupied levels: {Z*(weights[:o] @ v[:o])*EV:.4f}")
print(f"  from empty levels: {Z*(weights[o:] @ v[o:])*EV:.4f}")
print(f"eigenvalues in W: {W_part:.4f} (finite difference {fd_W:.4f})")
print(f"orbital rotation: {orb_part:.4f} (finite difference {fd_orb:.4f})")
print(f"  Fock part: {contrib[2]:.4f}")
print(f"  outer orbitals of the self-energy: {contrib[3]:.4f}")
print(f"  orbitals inside W: {contrib[4]:.4f}")
print(f"total: {total:.4f} (finite difference {fd_total:.4f})")
print(f"total / HOMO eigenvalue derivative: {total/(v[homo]*EV):.4f}")
print("DIMENSIONLESS RESPONSES OF THE G0W0 HOMO ENERGY")
print(f"rigid shift of all levels: {1-Z:.5f} (finite difference {fd_shift:.5f})")
print(f"uniform widening of gaps in W: {widen:.5f} "
      f"(finite difference {fd_widen:.5f})")
print("LINEAR PREDICTION AGAINST FULL CALCULATION")
for alpha in (0.0, 0.5):
    other = mean_field(alpha, dm)
    full = qp(other.mo_coeff, other.mo_energy, other.mo_energy) * EV
    linear = E0 * EV + total * (alpha - alpha0)
    print(f"alpha {alpha:.2f}: eigenvalue {other.mo_energy[homo]*EV:.3f} eV, "
          f"linear {linear:.3f} eV, full {full:.3f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
MODEL WITH RANDOM INTEGRALS (Hartree units)
pole form vs quadrature, largest difference: 2.1e-16
five derivative parts, largest difference: 2.6e-10
BROMIDE ION, aug-cc-pVDZ, PBE hybrid family
basis functions: 36, occupied orbitals: 18, transitions: 324
exact-exchange fraction alpha: 0.25
starting HOMO eigenvalue: -1.043 eV
starting LUMO eigenvalue: 6.489 eV
lowest RPA energy: 7.532 eV
Fock expectation value F_nn: -3.744 eV
G0W0 HOMO energy: -2.615 eV
Z: 0.8355
sum of G weights p_m, occupied: 0.1717
sum of G weights p_m, empty: 0.0252
DERIVATIVES (eV per unit alpha, factor Z included in parts)
HOMO eigenvalue: -4.635
LUMO eigenvalue: 2.179
eigenvalues in G: -0.6099 (finite difference -0.6099)
  from occupied levels: -0.7081
  from empty levels: 0.0982
eigenvalues in W: -0.7053 (finite difference -0.7053)
orbital rotation: 0.2797 (finite difference 0.2797)
  Fock part: 0.4254
  outer orbitals of the self-energy: 0.0910
  orbitals inside W: -0.2367
total: -1.0355 (finite difference -1.0356)
total / HOMO eigenvalue derivative: 0.2234
DIMENSIONLESS RESPONSES OF THE G0W0 HOMO ENERGY
rigid shift of all levels: 0.16448 (finite difference 0.16448)
uniform widening of gaps in W: -0.10069 (finite difference -0.10069)
LINEAR PREDICTION AGAINST FULL CALCULATION
alpha 0.00: eigenvalue 0.095 eV, linear -2.357 eV, full -2.251 eV
alpha 0.50: eigenvalue -2.221 eV, linear -2.874 eV, full -2.806 eV
ALL CHECKS PASSED
```
